# The velocity peak in Marcus hopping along a uniform trap chain: verification in Python

```python
# Result under test: for Marcus hopping on a uniform chain the drift velocity
# has one maximum, where D = lam*coth(D/(2 kT)).
# D: energy drop per forward hop (eV); lam: reorganisation energy (eV);
# kT: thermal energy (eV); J: electronic coupling (eV); a: site spacing (nm).
# Fields are in V/nm inside the program (1 MV/cm = 0.1 V/nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive

HBAR = const.hbar / const.e                            # eV s
KB = const.k / const.e                                 # eV/K
HBAR2_M = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def prefactor(lam, kT, J):
    return 2 * np.pi / HBAR * J**2 / np.sqrt(4 * np.pi * lam * kT)


def marcus(drop, lam, kT, J):
    return prefactor(lam, kT, J) * np.exp(-(lam - drop)**2 / (4 * lam * kT))


def hop_velocity(drop, lam, kT, J):
    """Net forward hops per second."""
    return marcus(drop, lam, kT, J) - marcus(-drop, lam, kT, J)


def peak_drop(lam, kT):
    """Root of the peak condition, written without a pole."""
    f = lambda d: d * np.tanh(d / (2 * kT)) - lam
    return brentq(f, 0.5 * lam, 2 * lam + 4 * np.sqrt(lam * kT),
                  xtol=1e-15, rtol=1e-14)


def propagated_velocity(drop, lam, kT, J):
    """Mean displacement per second from the master equation, finite chain."""
    kf, kb = marcus(drop, lam, kT, J), marcus(-drop, lam, kT, J)
    half = 25
    n = 2 * half + 1
    gen = np.diag(np.full(n - 1, kf), -1) + np.diag(np.full(n - 1, kb), 1)
    gen -= np.diag(gen.sum(axis=0))
    t = 3 / (kf + kb)
    p = expm(gen * t)[:, half]
    return p @ np.arange(-half, half + 1) / t


# ---- the peak condition against the propagated master equation ----
print("Peak drop over lambda: condition / propagated chain")
for ratio in (1.0, 2.0, 4.0, 8.0):
    lam_t, kT_t, J_t = ratio, 1.0, 1e-3
    root = peak_drop(lam_t, kT_t)
    best = minimize_scalar(
        lambda d: -np.log(propagated_velocity(d, lam_t, kT_t, J_t)),
        bounds=(0.3 * lam_t, 3 * lam_t), method="bounded",
        options={"xatol": 1e-8}).x
    assert abs(best / root - 1) < 1e-5   # a flat maximum limits the digits
    assert root > lam_t
    for d in (0.4 * lam_t, root, 1.7 * lam_t):
        closed = (2 * prefactor(lam_t, kT_t, J_t) * np.sinh(d / (2 * kT_t))
                  * np.exp(-(lam_t**2 + d**2) / (4 * lam_t * kT_t)))
        assert abs(propagated_velocity(d, lam_t, kT_t, J_t) / closed - 1) < 1e-7
        h = 1e-3
        lv = [np.log(hop_velocity(d + s * h, lam_t, kT_t, J_t))
              for s in (-1, 0, 1)]
        curv = (lv[0] - 2 * lv[1] + lv[2]) / h**2
        formula = (-1 / (2 * lam_t * kT_t)
                   - 1 / (4 * kT_t**2 * np.sinh(d / (2 * kT_t))**2))
        assert abs(curv / formula - 1) < 1e-4
    print(f"  lambda/kT = {ratio:.0f}: {root/lam_t:.5f} / {best/lam_t:.5f}")
# limits of large and small lambda/kT
assert abs((peak_drop(10.0, 1.0) / 10 - 1) / (2 * np.exp(-10)) - 1) < 2e-3
assert abs(peak_drop(0.01, 1.0) / np.sqrt(0.02) - 1) < 0.01 / 10

# ---- worked example: rough values for a porous SiCOH dielectric ----
a, lam, J, T = 2.0, 0.8, 2e-4, 378.0
depth, mass, eps_r, film = 1.5, 0.5, 2.5, 20.0
F_service, F_break = 0.05, 0.6
attempt = 1e13
kT = KB * T
to_cm = a * 1e-7
D_peak = peak_drop(lam, kT)
F_peak = D_peak / a
k_peak = marcus(D_peak, lam, kT, J)
v_peak = to_cm * hop_velocity(D_peak, lam, kT, J)
print(f"Inputs: a = {a} nm, lambda = {lam} eV, J = {J*1e3:.1f} meV, T = {T:.0f} K")
print(f"Inputs: trap depth = {depth} eV, mass = {mass} m_e, eps_r = {eps_r}")
print(f"Inputs: film = {film:.0f} nm, attempt rate = {attempt:.0e} 1/s")
print(f"kT = {kT:.5f} eV, lambda/kT = {lam/kT:.2f}")
print(f"Relative coth shift 2exp(-lambda/kT) = {2*np.exp(-lam/kT):.1e}")
print(f"Peak drop = {D_peak:.4f} eV, peak field = {10*F_peak:.3f} MV/cm")
print(f"Film voltage at peak = {F_peak*film:.2f} V")
print(f"Forward hop rate at peak = {k_peak:.3e} 1/s")
print(f"Hop rate at peak / attempt rate = {k_peak/attempt:.1e}")
for name, F in (("service", F_service), ("peak", F_peak),
                ("breakdown", F_break)):
    v = to_cm * hop_velocity(F * a, lam, kT, J)
    print(f"v at {name} field {10*F:.2f} MV/cm = {v:.4g} cm/s,"
          f" v/F = {v/(F*1e7):.3g} cm2/Vs")
print(f"Peak field / rough breakdown field = {F_peak/F_break:.2f}")
kT300 = KB * 300.0
D300 = peak_drop(lam, kT300)
v300 = to_cm * hop_velocity(D300, lam, kT300, J)
vs_ratio = (hop_velocity(F_service * a, lam, kT, J)
            / hop_velocity(F_service * a, lam, kT300, J))
print(f"At 300 K: peak field = {10*D300/a:.3f} MV/cm, v = {v300:.4g} cm/s")
print(f"v(378 K)/v(300 K): peak {v_peak/v300:.3f}, service {vs_ratio:.3f}")


# ---- nuclear tunnelling: part of lambda in a stiff quantum mode ----
def quantum_rate(drop, lam_soft, lam_stiff, quantum):
    S = lam_stiff / quantum
    n = 1 / np.expm1(quantum / kT)
    top = int(S + 12 * np.sqrt(S * (2 * n + 1)) + 20)
    m = np.arange(-top, top + 1)
    z = 2 * S * np.sqrt(n * (n + 1))
    weight = ive(np.abs(m), z) * np.exp(z - S * (2 * n + 1)
                                        + m * quantum / (2 * kT))
    assert abs(weight.sum() - 1) < 1e-8
    return np.sum(weight * marcus(drop - m * quantum, lam_soft, kT, J))


for d in (0.1, 0.5, 0.9):   # classical limit and detailed balance
    assert abs(quantum_rate(d, 0.4, 0.4, 0.002) / marcus(d, lam, kT, J) - 1) < 2e-3
    assert abs(quantum_rate(-d, 0.4, 0.4, 0.13) * np.exp(d / kT)
               / quantum_rate(d, 0.4, 0.4, 0.13) - 1) < 1e-6
stiff = 0.13


def quantum_v(d):
    return (quantum_rate(d, lam / 2, lam / 2, stiff)
            - quantum_rate(-d, lam / 2, lam / 2, stiff))


dq = minimize_scalar(lambda d: -quantum_v(d), bounds=(0.4, 1.2),
                     method="bounded", options={"xatol": 1e-7}).x
print(f"Nuclear tunnelling, half of lambda in a {stiff} eV mode:")
print(f"  peak field = {10*dq/a:.3f} MV/cm,"
      f" peak v ratio to Marcus = {quantum_v(dq)*to_cm/v_peak:.3f}")
low = quantum_v(F_service * a) / hop_velocity(F_service * a, lam, kT, J)
print(f"  service-field v ratio to Marcus = {low:.2f}")


# ---- field dependence of the coupling through the tilted barrier ----
def log_J2(drop):
    f = lambda u: np.sqrt(2 * mass * (depth + drop * u) / HBAR2_M)
    return -2 * a * quad(f, -0.5, 0.5)[0]


kappa = np.sqrt(2 * mass * depth / HBAR2_M)
second_order = 2 * a * kappa * lam**2 / (96 * depth**2)
assert abs((log_J2(lam) - log_J2(0.0)) / second_order - 1) < 0.15
dj = minimize_scalar(
    lambda d: -np.log(hop_velocity(d, lam, kT, J)) - log_J2(d),
    bounds=(0.4, 1.4), method="bounded", options={"xatol": 1e-7}).x
print(f"Decay constant = {kappa:.3f} 1/nm,"
      f" depth*exp(-kappa a) = {1e3*depth*np.exp(-kappa*a):.3f} meV")
print(f"Field-dependent J: peak field = {10*dj/a:.3f} MV/cm")
second = (2 * np.exp(-2 * kappa * a) * hop_velocity(2 * D_peak, lam, kT, J)
          / hop_velocity(D_peak, lam, kT, J))
print(f"Second-neighbour share of v at peak = {second:.1e}")


# ---- disorder: steady state of a ring of random sites ----
def ring_velocity(F, energy, gap):
    """Drift velocity in nm/s; gap[i] joins site i to site i+1."""
    n = len(energy)
    drop = F * gap + energy - np.roll(energy, -1)
    scale = np.exp(-2 * kappa * (gap - a))
    unit = prefactor(lam, kT, J)
    f = scale * marcus(drop, lam, kT, J) / unit
    b = scale * marcus(-drop, lam, kT, J) / unit
    i = np.arange(n)
    j = (i + 1) % n
    gen = np.zeros((n, n))
    gen[j, i] += f
    gen[i, j] += b
    gen[i, i] -= f + np.roll(b, 1)
    gen[-1, :] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    p = np.linalg.solve(gen, rhs)
    return unit * (f[0] * p[0] - b[0] * p[1]) * gap.sum()


N = 200
flat, even = np.zeros(N), np.full(N, a)
uniform = ring_velocity(0.3, flat, even)
assert abs(uniform / (a * hop_velocity(0.3 * a, lam, kT, J)) - 1) < 1e-8
rng = np.random.default_rng(7)
sigma_E, sigma_a = 0.10, 0.05
rough_E = sigma_E * rng.standard_normal(N)
rough_a = a * (1 + sigma_a * rng.standard_normal(N))
fields = np.arange(0.20, 0.6001, 0.005)
print(f"Disorder, ring of {N} sites, field grid 0.05 MV/cm:")
for name, en, gp in ((f"energy {sigma_E:.2f} eV", rough_E, even),
                     (f"energy and {100*sigma_a:.0f}% spacing", rough_E, rough_a)):
    v = np.array([ring_velocity(F, en, gp) for F in fields])
    top = int(np.argmax(v))
    print(f"  {name}: peak field = {10*fields[top]:.2f} MV/cm,"
          f" peak v ratio = {v[top]*1e-7/v_peak:.3f}")


# ---- escape from a trap to the band, by tunnelling or over the barrier ----
def action(level, F, C):
    """WKB exponent at energy 'level' above the trap; C is the Coulomb term."""
    h = depth - level
    root = np.sqrt(max(h * h - 4 * C * F, 0.0))
    r1, r2 = (h - root) / (2 * F), (h + root) / (2 * F)
    mid, half = (r1 + r2) / 2, (r2 - r1) / 2

    def g(th):
        r = mid - half * np.cos(th)
        height = h - F * r - (C / r if C > 0 else 0.0)
        return np.sqrt(max(height, 0.0)) * half * np.sin(th)
    return 2 * np.sqrt(2 * mass / HBAR2_M) * quad(g, 0, np.pi)[0]


triangle = 4 / 3 * np.sqrt(2 * mass / HBAR2_M) * depth**1.5 / F_peak
assert abs(action(0.0, F_peak, 0.0) / triangle - 1) < 1e-6
C_trap = COUL / eps_r
r_grid = np.linspace(0.2, 6, 200001)
top_num = np.max(depth - C_trap / r_grid - F_peak * r_grid)
top_charged = depth - 2 * np.sqrt(C_trap * F_peak)
assert abs(top_num - top_charged) < 1e-7
print("Escape to the band at the peak field, fastest channel:")
for name, C, top in (("neutral", 0.0, depth), ("charged", C_trap, top_charged)):
    levels = np.linspace(0, top * (1 - 1e-9), 60)
    exponents = [E / kT + action(E, F_peak, C) for E in levels]
    best = int(np.argmin(exponents))
    escape = attempt * np.exp(-exponents[best])
    print(f"  {name} when empty: barrier {top:.3f} eV, level {levels[best]:.3f} eV")
    print(f"    rate = {escape:.2e} 1/s,"
          f" break-even flight = {a*k_peak/escape:.3g} nm")

# ---- space charge of filled traps ----
filled = 1e17                                          # per cm^3
dF = 4 * np.pi * COUL * filled * 1e-21 * film / eps_r  # V/nm
print(f"Field change across film for {filled:.0e} filled traps/cm3"
      f" = {10*dF:.3f} MV/cm")
print("OK")
```

Printed output:

```
Peak drop over lambda: condition / propagated chain
  lambda/kT = 1: 1.54340 / 1.54340
  lambda/kT = 2: 1.19968 / 1.19968
  lambda/kT = 4: 1.03267 / 1.03267
  lambda/kT = 8: 1.00067 / 1.00067
Inputs: a = 2.0 nm, lambda = 0.8 eV, J = 0.2 meV, T = 378 K
Inputs: trap depth = 1.5 eV, mass = 0.5 m_e, eps_r = 2.5
Inputs: film = 20 nm, attempt rate = 1e+13 1/s
kT = 0.03257 eV, lambda/kT = 24.56
Relative coth shift 2exp(-lambda/kT) = 4.3e-11
Peak drop = 0.8000 eV, peak field = 4.000 MV/cm
Film voltage at peak = 8.00 V
Forward hop rate at peak = 6.673e+08 1/s
Hop rate at peak / attempt rate = 6.7e-05
v at service field 0.50 MV/cm = 1.156 cm/s, v/F = 2.31e-06 cm2/Vs
v at peak field 4.00 MV/cm = 133.5 cm/s, v/F = 3.34e-05 cm2/Vs
v at breakdown field 6.00 MV/cm = 28.75 cm/s, v/F = 4.79e-06 cm2/Vs
Peak field / rough breakdown field = 0.67
At 300 K: peak field = 4.000 MV/cm, v = 149.8 cm/s
v(378 K)/v(300 K): peak 0.891, service 2.945
Nuclear tunnelling, half of lambda in a 0.13 eV mode:
  peak field = 3.784 MV/cm, peak v ratio to Marcus = 0.816
  service-field v ratio to Marcus = 2.31
Decay constant = 4.437 1/nm, depth*exp(-kappa a) = 0.210 meV
Field-dependent J: peak field = 4.036 MV/cm
Second-neighbour share of v at peak = 8.5e-11
Disorder, ring of 200 sites, field grid 0.05 MV/cm:
  energy 0.10 eV: peak field = 4.00 MV/cm, peak v ratio = 0.838
  energy and 5% spacing: peak field = 3.85 MV/cm, peak v ratio = 0.616
Escape to the band at the peak field, fastest channel:
  neutral when empty: barrier 1.500 eV, level 0.000 eV
    rate = 2.32e+03 1/s, break-even flight = 5.75e+05 nm
  charged when empty: barrier 0.540 eV, level 0.000 eV
    rate = 8.22e+07 1/s, break-even flight = 16.2 nm
Field change across film for 1e+17 filled traps/cm3 = 0.145 MV/cm
OK
```
